# Graphene's First Landau-Level Spacing at 10 Tesla: verification in Python

```python
"""
Result under test: the spacing between graphene's zeroth and first Landau
levels is E1 - E0 = v*sqrt(2*e*hbar*B), for independent electrons.
v: band velocity, B: perpendicular magnetic field, e: elementary charge,
l = sqrt(hbar/(e*B)): magnetic length, d: carbon-carbon bond length,
t = 2*hbar*v/(3*d): nearest-neighbour hopping that gives velocity v.
The formula is compared with a honeycomb lattice in a magnetic field, and
the Dirac states are checked by symbolic differentiation.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

hbar, e, kB = const.hbar, const.e, const.k
velocity = 1.0e6            # m/s
field = 10.0                # T
bond = 0.142e-9             # m, rough value for graphene
permittivity = 4.0          # rough effective value, boron nitride around
lifetime = 0.1e-12          # s, rough quantum lifetime
temperature = 300.0         # K
g_factor = 2.0


def magnetic_length(B):
    return np.sqrt(hbar / (e * B))


def spacing_formula(B):
    """Derived spacing in eV."""
    return velocity * np.sqrt(2 * e * hbar * B) / e


# --- Symbolic test of the commutator and of the explicit Dirac states ---
x, y, k = sp.symbols("x y k", real=True)
hb, q, Bs, vs = sp.symbols("hbar e B v", positive=True)


def pi_x(f):
    return -sp.I * hb * sp.diff(f, x) - q * Bs * y * f


def pi_y(f):
    return -sp.I * hb * sp.diff(f, y)


def dirac(upper, lower):
    return (vs * (pi_x(lower) - sp.I * pi_y(lower)),
            vs * (pi_x(upper) + sp.I * pi_y(upper)))


trial = sp.Function("f")(x, y)
commutator = pi_x(pi_y(trial)) - pi_y(pi_x(trial))
assert sp.simplify(commutator + sp.I * hb * q * Bs * trial) == 0

length = sp.sqrt(hb / (q * Bs))
xi = y / length - k * length
gauss = sp.exp(sp.I * k * x - xi**2 / 2)
for component in dirac(sp.Integer(0), gauss):
    assert sp.simplify(component / gauss) == 0
first = (gauss, -sp.sqrt(2) * xi * gauss)
energy = vs * sp.sqrt(2 * q * hb * Bs)
for acted, original in zip(dirac(*first), first):
    assert sp.simplify((acted - energy * original) / gauss) == 0


# --- Honeycomb ribbon with magnetic phases, at one wave number ---
hopping = 2 * hbar * velocity / (3 * bond) / e      # eV


def lattice_levels(B):
    """Non-negative energies (eV) and the variance of the bulk zero mode.

    Rows run along the zigzag direction. The wave number puts one Dirac
    point at the middle of the ribbon. Singular values of the matrix from
    sublattice B to sublattice A are the non-negative energies.
    """
    l = magnetic_length(B)
    row_step = 1.5 * bond
    rows = int(24 * l / row_step)
    position = row_step * (np.arange(rows) - (rows - 1) / 2)
    period = np.sqrt(3) * bond
    phase = np.pi / 3 - e * B * period * position / (2 * hbar)
    zigzag_pair = 2 * hopping * np.cos(phase)
    link = np.diag(zigzag_pair) + np.diag(np.full(rows - 1, hopping), -1)
    _, singular, right = np.linalg.svd(link)
    weight = np.abs(right[-1])**2
    mean = np.sum(weight * position)
    variance = np.sum(weight * (position - mean)**2)
    return singular[::-1][:3], variance


levels, zero_variance = lattice_levels(field)
levels_high, _ = lattice_levels(4 * field)
l_B = magnetic_length(field)
spacing = spacing_formula(field)
lattice_spacing = levels[1] - levels[0]
deviation = lattice_spacing / spacing - 1
lattice_spacing_high = levels_high[1] - levels_high[0]
deviation_high = lattice_spacing_high / spacing_formula(4 * field) - 1

# Bounds allow for lattice corrections of order (d/l)^2.
assert abs(levels[0]) < 1e-10
assert abs(deviation) < 1e-3
assert abs(levels[2] / levels[1] - np.sqrt(2)) < 2e-3
assert abs(lattice_spacing_high / lattice_spacing - 2) < 3e-3
assert abs(zero_variance / (l_B**2 / 2) - 1) < 1e-2
# A relative correction proportional to B grows fourfold from 10 to 40 T.
assert abs(deviation_high / deviation - 4) < 0.1

# --- Sizes of effects left out of the formula ---
zeeman = g_factor * const.physical_constants["Bohr magneton"][0] * field / e
width = hbar / lifetime / e
thermal = kB * temperature / e
occupation = 1 / (np.exp(spacing / thermal) + 1)
coulomb = e / (4 * np.pi * const.epsilon_0 * permittivity * l_B)
assert max(zeeman, width, thermal, coulomb) < spacing
assert coulomb > max(zeeman, width, thermal, abs(deviation) * spacing)

hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"Band velocity: {velocity:.2e} m/s")
print(f"Magnetic field: {field:.1f} T")
print(f"Magnetic length: {l_B*1e9:.3f} nm")
print(f"Spacing E1-E0, formula: {spacing*1e3:.2f} meV")
print(f"Spacing E1-E0, formula: {spacing/hartree:.4e} hartree")
print(f"Bond length (rough input): {bond*1e9:.3f} nm")
print(f"Hopping that gives this velocity: {hopping:.3f} eV")
print(f"Lattice zeroth level, magnitude: {abs(levels[0])*1e3:.1e} meV")
print(f"Lattice spacing E1-E0: {lattice_spacing*1e3:.2f} meV")
print(f"Lattice minus formula: {deviation*spacing*1e3:.4f} meV")
print(f"Lattice ratio E2/E1: {levels[2]/levels[1]:.5f} (no unit)")
print(f"Zero-mode variance / l^2: {zero_variance/l_B**2:.4f} (no unit)")
print(f"Higher test field: {4*field:.1f} T")
print(f"Lattice spacing at higher field: {lattice_spacing_high*1e3:.2f} meV")
print(f"Growth of relative lattice correction: "
      f"{deviation_high/deviation:.3f} (no unit)")
print(f"Zeeman splitting, g = {g_factor:.0f}: {zeeman*1e3:.2f} meV")
print(f"Quantum lifetime (rough input): {lifetime*1e12:.2f} ps")
print(f"Lifetime width hbar/tau: {width*1e3:.2f} meV")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal*1e3:.2f} meV")
print(f"First-level occupation at neutrality: {occupation*100:.2f} percent")
print(f"Relative permittivity (rough input): {permittivity:.1f} (no unit)")
print(f"Coulomb energy scale: {coulomb*1e3:.1f} meV")
print(f"Coulomb scale / spacing: {coulomb/spacing:.3f} (no unit)")
print("all tests passed")
```

Printed output:

```
Band velocity: 1.00e+06 m/s
Magnetic field: 10.0 T
Magnetic length: 8.113 nm
Spacing E1-E0, formula: 114.74 meV
Spacing E1-E0, formula: 4.2165e-03 hartree
Bond length (rough input): 0.142 nm
Hopping that gives this velocity: 3.090 eV
Lattice zeroth level, magnitude: 2.2e-12 meV
Lattice spacing E1-E0: 114.72 meV
Lattice minus formula: -0.0132 meV
Lattice ratio E2/E1: 1.41405 (no unit)
Zero-mode variance / l^2: 0.5001 (no unit)
Higher test field: 40.0 T
Lattice spacing at higher field: 229.37 meV
Growth of relative lattice correction: 4.003 (no unit)
Zeeman splitting, g = 2: 1.16 meV
Quantum lifetime (rough input): 0.10 ps
Lifetime width hbar/tau: 6.58 meV
Temperature of use: 300 K
Thermal energy kT: 25.85 meV
First-level occupation at neutrality: 1.17 percent
Relative permittivity (rough input): 4.0 (no unit)
Coulomb energy scale: 44.4 meV
Coulomb scale / spacing: 0.387 (no unit)
all tests passed
```
